**Spin injection through a transparent contact: the conductivity mismatch in numbers**

The program tests $P=\beta r_F/(r_F+r_N)$, where $P$ is the current polarization at the contact, $\beta$ the conductivity polarization of the ferromagnet, and $r_F$ and $r_N$ the spin resistances of ferromagnet and semiconductor. It solves Kirchhoff's equations for a ladder of two resistor channels joined by spin-flip rungs, and asserts agreement with the formula for mismatched, comparable and resistive contacts. For the mismatched example it also asserts the potential splitting at the contact and the decay of the polarization in the semiconductor. Random walks test, for a mean free path common to all carriers, the estimate that a perfectly transmitting contact keeps about half the ballistic resistance, and a finite-volume solution tests the effect of drift. Quadratures test the thermal emission, degeneracy and Schottky-barrier formulas. For $\beta=0.5$, $r_F=10^{-15}$ and $r_N=10^{-9}\ \Omega\,\mathrm{m^2}$, formula and ladder both give $P=5.0\times10^{-7}$. A contact with resistance parameter $r_b=r_N$ and spin asymmetry $\gamma=0.5$ raises this to 0.25. The output also shows that a contact asymmetry of only $8\times10^{-6}$ in the residual resistance matches the contribution of the ferromagnet's bulk.

## Program and output

```python
"""Spin injection through a transparent ferromagnet/semiconductor contact.

Result under test: P = beta*r_F/(r_F + r_N), with
  P     polarization (J_up - J_down)/J of the current at the contact
  beta  conductivity polarization of the ferromagnet
  r_F   rho_F*lambda_F/(1 - beta^2), spin resistance of the ferromagnet
  r_N   rho_N*lambda_N, spin resistance of the semiconductor
With a contact resistance r_b of spin asymmetry gamma:
  P = (beta*r_F + gamma*r_b)/(r_F + r_N + r_b).
SI units inside; J is counted along the electron flow.
"""
import numpy as np
from scipy.constants import e, k, hbar, m_e, epsilon_0
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq


def injection(beta, r_F, r_N, r_b=0.0, gamma=0.0):
    return (beta * r_F + gamma * r_b) / (r_F + r_N + r_b)


def ladder(beta, rho_F, lam_F, rho_N, lam_N, r_b=0.0, gamma=0.0):
    """Kirchhoff loop equations for two channels joined by spin-flip rungs.

    The unknowns are the current polarizations of all segments for J = 1.
    The outer ends have equal channel potentials.
    Returns contact polarization, splitting on the N side, all polarizations
    in N and the positions of their segments in units of lam_N.
    """
    n, length = 3000, 15.0
    h = length / n
    up_F, down_F = 2 * rho_F / (1 + beta), 2 * rho_F / (1 - beta)
    up_N = down_N = 2 * rho_N
    R_up = np.r_[np.full(n, up_F * h * lam_F), 2 * (1 - gamma) * r_b,
                 np.full(n, up_N * h * lam_N)]
    R_down = np.r_[np.full(n, down_F * h * lam_F), 2 * (1 + gamma) * r_b,
                   np.full(n, down_N * h * lam_N)]
    rung_F = (up_F + down_F) * lam_F / h
    rung_N = (up_N + down_N) * lam_N / h
    # nodes touching the contact own only half a cell, so half the leakage
    rung = np.r_[np.full(n - 1, rung_F), 2 * rung_F,
                 2 * rung_N, np.full(n - 1, rung_N)]
    band = np.zeros((3, 2 * n + 1))
    band[0, 1:] = -rung
    band[2, :-1] = -rung
    band[1] = R_up + R_down
    band[1, 1:] += rung
    band[1, :-1] += rung
    p = solve_banded((1, 1), band, R_down - R_up)
    splitting = 0.5 * (p[n] - p[n + 1]) * 2 * rung_N
    return p[n], splitting, p[n + 1:], (np.arange(n) + 0.5) * h


# ---------------- inputs of the example ----------------
beta, r_F, r_N = 0.5, 1e-15, 1e-9
lam_F, lam_N = 10e-9, 1e-6
T, mobility, mass = 300.0, 0.5, 0.067 * m_e
J = 1e6
barrier_eV, eps = 0.7, 12.9 * epsilon_0
rho_F = r_F * (1 - beta**2) / lam_F
rho_N = r_N / lam_N
kT = k * T

# ---------------- injection law against the ladder ----------------
P = injection(beta, r_F, r_N)
P_ladder, split_ladder, p_N, x_N = ladder(beta, rho_F, lam_F, rho_N, lam_N)
# relative grid error is of order (h/lambda)^2 = 2.5e-5 times a small factor
assert abs(P_ladder / P - 1) < 2e-5
assert abs(split_ladder / (2 * r_N * P) - 1) < 0.01  # first-order difference
near = x_N < 5
assert np.allclose(p_N[near], P * np.exp(-x_N[near]), rtol=1e-4, atol=0)

for b, rF, rN, rb, g in [(0.7, 2e-15, 1e-15, 0.0, 0.0),
                         (0.3, 1e-15, 4e-15, 3e-15, -0.6),
                         (0.5, r_F, r_N, r_N, 0.5)]:
    test = ladder(b, rF * (1 - b * b) / lam_F, lam_F, rN / lam_N, lam_N, rb, g)
    assert abs(test[0] / injection(b, rF, rN, rb, g) - 1) < 2e-5
P_matched = injection(beta, r_F, r_N, r_N, 0.5)

# other reading: the quoted ferromagnet value is the bare rho_F*lambda_F
P_bare = beta * r_F / (r_F + (1 - beta**2) * r_N)
assert abs(ladder(beta, r_F / lam_F, lam_F, rho_N, lam_N)[0] / P_bare - 1) < 2e-5

splitting = 2 * r_N * P * J

# ---------------- semiconductor: density, degeneracy, lifetime ----------------
density = 1 / (e * mobility * rho_N)
N_c = 2 * (mass * kT / (2 * np.pi * hbar**2))**1.5


def fermi(t, eta):
    return 1 / (1 + np.exp(t * t - eta))


def filling(eta):
    return 4 / np.sqrt(np.pi) * quad(lambda t: t * t * fermi(t, eta), 0, 12)[0]


eta = brentq(lambda y: filling(y) - density / N_c, -15, 5)
slope = 4 / np.sqrt(np.pi) * quad(
    lambda t: t * t * fermi(t, eta) * (1 - fermi(t, eta)), 0, 12)[0]
einstein = filling(eta) / slope
assert abs(einstein - 1 - density / N_c / 2**1.5) < 1e-3
diffusion = mobility * kT / e
lifetime = lam_N**2 / diffusion

# ---------------- residual resistance of a perfect contact ----------------
v_R = np.sqrt(kT / (2 * np.pi * mass))
k_T = np.sqrt(2 * mass * kT) / hbar
half_gauss = quad(lambda u: u * np.exp(-u * u), 0, 12)[0]
flux = 2 / (2 * np.pi)**3 * 2 * np.pi * k_T**4 * hbar / mass * half_gauss**2
assert abs(flux / (N_c * v_R) - 1) < 1e-8

# Random walks through a slab two mean free paths thick. In units of the
# ballistic resistance the total is 1/transmission, the bulk part 3*slab/4.
rng = np.random.default_rng(7)
slab, walkers = 2.0, 400000
pos = np.zeros(walkers)
cosine = np.sqrt(rng.random(walkers))
passed = 0
while pos.size:
    pos = pos + cosine * rng.exponential(size=pos.size)
    passed += np.count_nonzero(pos > slab)
    pos = pos[(pos > 0) & (pos < slab)]
    cosine = 2 * rng.random(pos.size) - 1
contact_share = (walkers / passed - 0.75 * slab) / 2
# one half neglects higher angular moments, an error of several percent
assert abs(contact_share - 0.5) < 0.06

r_ballistic = kT / (e**2 * density * v_R)
r_c = 0.5 * r_ballistic
P_c = injection(beta, r_F, r_N, r_c, 0.0)
gamma_equal = beta * r_F / r_c
P_gamma = injection(beta, r_F, r_N, r_c, 0.01)

# ---------------- drift of the injected spins ----------------


def drift_response(a):
    """Spin density at x=0 for unit injected flux; lambda = D = tau = 1."""
    n, h, v = 4000, 0.005, 2 * a
    left, right = v / 2 + 1 / h, v / 2 - 1 / h  # flux = left*s_i + right*s_i+1
    band = np.zeros((3, n))
    band[0, 1:] = right
    band[1] = h + left - right
    band[1, 0] = h / 2 + left
    band[2, :-1] = -left
    source = np.zeros(n)
    source[0] = 1
    return solve_banded((1, 1), band, source)[0]


field = J * rho_N
a_drift = e * field * lam_N / (2 * kT)
for a in (0.0, a_drift, 0.5):
    assert abs(drift_response(a) * (a + np.sqrt(1 + a * a)) - 1) < 1e-4
drift_factor = a_drift + np.sqrt(1 + a_drift**2)

# ---------------- Schottky barrier left out of the ideal contact ----------------
r_thermionic = kT / (e**2 * N_c * v_R) * np.exp(barrier_eV * e / kT)
V_bend = barrier_eV - kT / e * np.log(N_c / density)
width = np.sqrt(2 * eps * V_bend / (e * density))
potential = quad(lambda u: e * density * width**2 * (1 - u) / eps, 0, 1)[0]
assert abs(potential / V_bend - 1) < 1e-9
exponent = quad(lambda u: 2 * width * np.sqrt(
    2 * mass * e * V_bend * (1 - u)**2) / hbar, 0, 1)[0]
E00 = 0.5 * hbar * np.sqrt(density / (mass * eps))  # in volts
assert abs(exponent * E00 / V_bend - 1) < 1e-8

# ---------------- output ----------------
print(f"conductivity polarization beta        {beta:.2f}")
print(f"spin resistance r_F                   {r_F:.3e} ohm m2")
print(f"spin resistance r_N                   {r_N:.3e} ohm m2")
print(f"ratio r_F/r_N                         {r_F / r_N:.3e}")
print(f"injected polarization P, formula      {P:.6e}")
print(f"injected polarization P, ladder       {P_ladder:.6e}")
print(f"P in parts per million                {P * 1e6:.4f} ppm")
print(f"P if r_F were bare rho_F*lambda_F     {P_bare:.4e}")
print(f"P with r_b = r_N and gamma = 0.5      {P_matched:.4f}")
print(f"temperature                           {T:.0f} K")
print(f"spin diffusion length, ferromagnet    {lam_F * 1e9:.1f} nm")
print(f"spin diffusion length, semiconductor  {lam_N * 1e6:.2f} um")
print(f"resistivity rho_F                     {rho_F * 1e8:.2f} uohm cm")
print(f"resistivity rho_N                     {rho_N * 100:.3f} ohm cm")
print(f"electron mobility                     {mobility * 1e4:.0f} cm2/Vs")
print(f"effective mass                        {mass / m_e:.3f} m_e")
print(f"electron density                      {density * 1e-6:.3e} cm-3")
print(f"current density J                     {J * 1e-4:.1f} A/cm2")
print(f"spin current density P*J              {P * J * 1e-4:.3e} A/cm2")
print(f"channel potential splitting in N      {splitting * 1e9:.3f} nV")
print(f"thermal voltage kT/e                  {kT / e * 1e3:.2f} mV")
print(f"diffusion coefficient                 {diffusion * 1e4:.1f} cm2/s")
print(f"spin lifetime in semiconductor        {lifetime * 1e12:.1f} ps")
print(f"band density of states N_c            {N_c * 1e-6:.3e} cm-3")
print(f"degeneracy factor on diffusion        {einstein:.4f}")
print(f"thermal emission velocity v_R         {v_R * 100:.3e} cm/s")
print(f"ballistic resistance                  {r_ballistic:.3e} ohm m2")
print(f"contact share of it, random walks     {contact_share:.3f}")
print(f"residual contact resistance r_c       {r_c:.3e} ohm m2")
print(f"P with r_c and gamma = 0              {P_c:.4e}")
print(f"gamma that equals the bulk source     {gamma_equal:.3e}")
print(f"P with r_c and gamma = 0.01           {P_gamma:.3e}")
print(f"electric field in semiconductor       {field / 100:.2f} V/cm")
print(f"drift parameter a                     {a_drift:.4f}")
print(f"factor on P from drift                {drift_factor:.4f}")
print(f"Schottky barrier height (rough)       {barrier_eV:.2f} eV")
print(f"relative permittivity (rough)         {eps / epsilon_0:.1f}")
print(f"thermionic contact resistance         {r_thermionic:.2e} ohm m2")
print(f"thermionic resistance / r_N           {r_thermionic / r_N:.2e}")
print(f"band bending                          {V_bend:.3f} V")
print(f"depletion width                       {width * 1e9:.0f} nm")
print(f"tunnelling exponent at band edge      {exponent:.0f}")
print(f"thermal exponent barrier/kT           {barrier_eV * e / kT:.1f}")
print("checks complete")
```

Printed output:

```
conductivity polarization beta        0.50
spin resistance r_F                   1.000e-15 ohm m2
spin resistance r_N                   1.000e-09 ohm m2
ratio r_F/r_N                         1.000e-06
injected polarization P, formula      4.999995e-07
injected polarization P, ladder       4.999995e-07
P in parts per million                0.5000 ppm
P if r_F were bare rho_F*lambda_F     6.6667e-07
P with r_b = r_N and gamma = 0.5      0.2500
temperature                           300 K
spin diffusion length, ferromagnet    10.0 nm
spin diffusion length, semiconductor  1.00 um
resistivity rho_F                     7.50 uohm cm
resistivity rho_N                     0.100 ohm cm
electron mobility                     5000 cm2/Vs
effective mass                        0.067 m_e
electron density                      1.248e+16 cm-3
current density J                     100.0 A/cm2
spin current density P*J              5.000e-05 A/cm2
channel potential splitting in N      1.000 nV
thermal voltage kT/e                  25.85 mV
diffusion coefficient                 129.3 cm2/s
spin lifetime in semiconductor        77.4 ps
band density of states N_c            4.352e+17 cm-3
degeneracy factor on diffusion        1.0101
thermal emission velocity v_R         1.039e+07 cm/s
ballistic resistance                  1.244e-10 ohm m2
contact share of it, random walks     0.532
residual contact resistance r_c       6.219e-11 ohm m2
P with r_c and gamma = 0              4.7073e-07
gamma that equals the bulk source     8.040e-06
P with r_c and gamma = 0.01           5.859e-04
electric field in semiconductor       10.00 V/cm
drift parameter a                     0.0193
factor on P from drift                1.0195
Schottky barrier height (rough)       0.70 eV
relative permittivity (rough)         12.9
thermionic contact resistance         2.05e+00 ohm m2
thermionic resistance / r_N           2.05e+09
band bending                          0.608 V
depletion width                       264 nm
tunnelling exponent at band edge      273
thermal exponent barrier/kT           27.1
checks complete
```
